# Hartke's average of Poole-Frenkel emission from a Coulombic oxide trap, part 2

An electron trap in an oxide is neutral when filled and carries charge $+q$ when empty. The problem is how much a uniform field of magnitude $F$ speeds up thermal emission of the electron, whose charge is $-q$. Downfield is the direction of the force on the electron, opposite to the field vector; upfield is the reverse. At distance $r$ from the core and angle $\theta$ from downfield, the electron's energy is

$$U(r,\theta)=-\frac{A}{r}-qFr\cos\theta ,\qquad A=\frac{q^2}{4\pi\varepsilon},$$

with $\varepsilon$ the permittivity of the oxide. Energies are in eV, lengths in nm and fields in MV/cm. The zero of energy is the conduction-band edge far from the trap at zero field, and the trapped level lies at $-E_t$. At temperature $T$ the emission rate is $\nu\exp(-\text{barrier}/kT)$, with an attempt rate $\nu$ that the field leaves alone.

On the downfield axis the barrier top lies at $r_0=\sqrt{A/qF}$ and is lowered by $L=2\sqrt{AqF}$. The one-dimensional law multiplies the rate by $e^\gamma$, with $\gamma=L/kT$. On a tilted ray with $\cos\theta>0$,

$$r_m(\theta)=\frac{r_0}{\sqrt{\cos\theta}},\qquad \Delta(\theta)=2\sqrt{AqF\cos\theta}=L\sqrt{\cos\theta},$$

where $r_m$ is the position of the top and $\Delta$ its lowering.

Hartke's average treats the rays as independent straight exits, equally likely per unit solid angle at zero field. Upfield rays keep their zero-field rate by convention and supply the $\frac12$ below. With $e(F)$ the emission rate in the field and $s=\sqrt{\cos\theta}$, the enhancement $H=e(F)/e(0)$ is

$$H=\frac12+\int_0^1 s\,e^{\gamma s}\,ds,$$

$$H(\gamma)=\frac12+\frac{1+(\gamma-1)e^{\gamma}}{\gamma^2}.$$

Its derivative, used for the logarithmic slope $d\ln H/d\gamma=H'/H$, is

$$H'(\gamma)=e^\gamma\left(\frac1\gamma-\frac2{\gamma^2}+\frac2{\gamma^3}\right)-\frac2{\gamma^3}.$$

For $\gamma\gg1$, $H\simeq\frac{\gamma-1}{\gamma^2}e^\gamma$. In weak fields $H=1+\frac{\gamma}{3}+\frac{\gamma^2}{8}+\cdots$, so the rate first rises as $\sqrt F$.

### Numbers for a hot oxide

I take rough values in the regime of thermally grown SiO$_2$: relative permittivity 2.1 at optical frequencies, effective mass half the free-electron mass, a temperature of 400 K and a field of 0.5 MV/cm. The trap depth of 1.2 eV and the attempt rate of $10^{13}$ s$^{-1}$ are illustrative. A pure Coulomb well with this permittivity and mass would have its lowest level at a depth of $13.6\times0.5/2.1^2\simeq1.54$ eV. A depth of 1.2 eV therefore implies that the potential close to the core differs from $-A/r$. The depth does not enter $H$.

The field gives $qF=0.05$ eV/nm, and the permittivity gives $A=0.6857$ eV nm. Then

$$r_0=\sqrt{\frac{0.6857}{0.05}}=3.70\ \text{nm},\qquad L=2\sqrt{0.6857\times0.05}=0.370\ \text{eV}.$$

The lowering is well below the trap depth. With $kT=0.03447$ eV,

$$\gamma=\frac{0.3703}{0.03447}=10.74,\qquad e^\gamma=4.63\times10^4,$$

$$H\simeq\frac{9.744}{10.744^2}\times4.633\times10^4\simeq3.9\times10^3.$$

The one-dimensional factor is larger than $H$ by a factor of 11.8, which is $\gamma^2/(\gamma-1)$. The upfield hemisphere supplies about $1.3\times10^{-4}$ of the emission, so within the straight-ray model its zero-field contribution is negligible at this field. The cone within $30^\circ$ of the downfield axis supplies 56%.

At zero field the rate is $10^{13}\exp(-1.2/0.03447)\simeq7.6\times10^{-3}$ s$^{-1}$, a mean emission time of about 130 s. Dividing by $H$ brings the time down to about 0.034 s. The absolute times inherit the uncertainty of the depth and the attempt rate; their ratio does not.

The logarithmic slope is $d\ln H/d\gamma=0.916$. This has two consequences within the model:

- Suppose a permittivity is extracted from the local slope against $\sqrt F$ with the one-dimensional law. That slope is proportional to $\varepsilon^{-1/2}$, so the extracted permittivity is too large by $1/0.916^2\simeq1.19$.
- The apparent activation energy at fixed field is $-d\ln e/d(1/kT)$. Because $\gamma=L/kT$, it equals $E_t-L\,d\ln H/d\gamma=1.2-0.339\simeq0.86$ eV, against 0.83 eV from the one-dimensional law. The attempt rate and $L$ are taken as independent of temperature.

At 0.01 MV/cm the same trap has $\gamma=1.52$ and $H=1.96$, while $e^\gamma=4.57$. But there $r_0$ has grown by $\sqrt{50}$, to 26 nm. At a rough trap density of $10^{18}$ cm$^{-3}$ the spacing is about 10 nm. If the neighbours are charged, the isolated-trap potential no longer applies at the barrier top.

At 0.5 MV/cm few electrons leave over a top that lies as far out as the neighbours. The top on a tilted ray lies beyond 10 nm when $\sqrt{\cos\theta}<0.370$. The share of these directions is the integral for $H$ cut off at $s=0.370$, where $\gamma s=3.98$:

$$\frac{1}{H}\,\frac{1+2.98\,e^{3.98}}{\gamma^2}\simeq\frac{1.4}{3900}\simeq4\times10^{-4}.$$

This small share does not make charged neighbours harmless. A single positive neighbour 10 nm straight downfield lowers the energy at $r_0$ by $A/6.3\simeq0.109$ eV and the trapped level by $A/10\simeq0.069$ eV. With the top held at $r_0$, the barrier on the axis falls by the difference, about 0.04 eV. The neighbour also moves the top inwards, to about 3.25 nm, and the fall is then 0.036 eV. That is about $kT$ and raises the rate along the axis by a factor of nearly three. The isolated-trap result thus needs neighbours that are neutral or much farther away.

### Tunnelling near the barrier top

The model lets the electron pass over the barrier but not through it. To size the omission, take the downfield axis and replace the top by a parabola. The curvature there is $|U''|=2A/r_0^3$, so the inverted oscillator has

$$\hbar\omega=\sqrt{\frac{\hbar^2}{m}\frac{2A}{r_0^3}}=0.064\ \text{eV}.$$

At an energy $\delta$ below the top, the barrier extends over $|y|<y_0$ with $y_0^2=2\delta/m\omega^2$. The tunnelling exponent is

$$\frac2\hbar\int_{-y_0}^{y_0}m\omega\sqrt{y_0^2-y^2}\,dy=\frac{2m\omega}{\hbar}\,\frac{\pi y_0^2}{2}=\frac{2\pi\delta}{\hbar\omega}.$$

The transmission of a parabolic barrier is $1/(1+e^{2\pi\delta/\hbar\omega})$, with negative $\delta$ above the top. Averaging it over the Boltzmann factor, relative to classical passage, gives

$$\int_{-\infty}^{\infty}\frac{d\delta}{kT}\,\frac{e^{\delta/kT}}{1+e^{2\pi\delta/\hbar\omega}}.$$

Put $y=e^{2\pi\delta/\hbar\omega}$ and $p=\hbar\omega/2\pi kT$. Then $d\delta/kT=p\,dy/y$ and $e^{\delta/kT}=y^p$. The integral becomes a standard one:

$$p\int_0^\infty\frac{y^{p-1}}{1+y}dy=\frac{\pi p}{\sin\pi p}=\frac{x}{\sin x},\qquad x=\frac{\hbar\omega}{2kT}<\pi.$$

Here $x=0.93$, and the factor is 1.16. A WKB calculation with the true barrier shape below the top gives 1.15. In this one-dimensional estimate, tunnelling adds about 15% on the axis.

Two limits apply to that number. First, the top is a saddle in three dimensions, with curvature $A/r_0^3$ in each of the two sideways directions. Treated as harmonic, the quantized sideways motion multiplies the rate by $(x_t/\sinh x_t)^2\simeq0.87$, where $x_t=x/\sqrt2$, and this nearly cancels the gain. Second, the Boltzmann average assumes closely spaced levels below the top. The lowest levels of the pure Coulomb well at zero field, near $-1.54$, $-0.39$ and $-0.17$ eV, lie much further apart than $kT$. The 15% therefore indicates the size of the tunnelling effect and is not a correction to apply to $H$. On a tilted ray $F$ is replaced by $F\cos\theta$, which lowers $\omega$ and, in the parabolic estimate, the correction.

Since $\omega\propto r_0^{-3/2}\propto F^{3/4}$, $x$ reaches $\pi$ at

$$F=0.5\left(\frac{\pi}{0.931}\right)^{4/3}\simeq2.5\ \text{MV/cm}$$

for the same temperature, mass and permittivity. There the parabolic average diverges: the transmission no longer falls fast enough with depth to offset the growing Boltzmann population. The divergence belongs to the parabola. With the true barrier shape the one-dimensional WKB factor stays finite, about 1.5 at 1 MV/cm, 4 at 2 MV/cm and 8 at 2.5 MV/cm, where the flux peaks about 0.1 eV below the top. Emission just over the top has then ceased to be a sound starting point.

### Frequent scattering on the way out

Hartke's average takes every electron that reaches the top of its ray as free. In the opposite limit the mean free path is much shorter than the distance over which $U$ changes by $kT$. The electron then diffuses, and it may return to the core many times.

Let $W(\mathbf r)$ be the probability of escape from $\mathbf r$, and let $w=U/kT$. In a short time $\tau$ the mean displacement is $-D\tau\nabla w$ and the variance along each axis is $2D\tau$. Requiring $W$ to equal its own average after the step gives

$$\nabla^2W-\nabla w\cdot\nabla W=0.$$

Let $z=r\cos\theta$ and define

$$a=\frac{A}{kT\,r},\qquad b=\frac{f(r+z)}{2},\qquad f=\frac{qF}{kT}.$$

The solution is the probability that $N\ge M$, where $M$ and $N$ are independent Poisson numbers with means $a$ and $b$:

$$W=e^{-a-b}\sum_{m=0}^\infty\sum_{n=0}^\infty\frac{a^m\,b^{m+n}}{m!\,(m+n)!}.$$

To verify this, note that raising the mean of a Poisson number changes an average at the rate at which the average would change if the number grew by one. Hence

$$W_a=-Q_0,\quad W_b=Q_1,\quad Q_j=\mathrm{Prob}(M=N+j).$$

The series for $Q_0$ and $Q_1$ then give, term by term,

$$a(W_{aa}+W_a)=-bQ_1,\quad W_{ab}=Q_0-Q_1,$$

$$bW_{bb}+(1+b)W_b=aQ_0.$$

The geometry supplies $\nabla^2a=0$, $\nabla^2b=f/r$, $|\nabla a|^2=a^2/r^2$, $|\nabla b|^2=fb/r$ and $\nabla a\cdot\nabla b=-ab/r^2$. The drift is $-\nabla w=\nabla a+f\hat{\mathbf z}$. Insert these, multiply by $r^2$, and use $fz=2b-fr$. The left side of the equation becomes

$$a\left[a(W_{aa}+W_a)-2bW_{ab}-bW_b-2bW_a\right]$$
$$+\,fr\left[bW_{bb}+(1+b)W_b+aW_a\right].$$

The first bracket is $-bQ_1-2b(Q_0-Q_1)-bQ_1+2bQ_0=0$. The second is $aQ_0-aQ_0=0$. Far away $a\to0$, so $M=0$ and $W\to1$. At the core $a\to\infty$ and $b\to0$, so $W\to0$. Both boundary conditions hold.

Close to the core, terms with $n\ge1$ carry extra powers of $b$ and vanish. The product $ab=(\gamma^2/4)\cos^2(\theta/2)$ does not depend on $r$, and so

$$W\to e^{-a}\sum_m\frac{(ab)^m}{(m!)^2}=e^{-a}I_0\!\left(\gamma\cos\frac\theta2\right),$$

where $I_0$ is the modified Bessel function. At zero field $W=e^{-a}$. If the electron starts from near the core with equal probability in all directions, the enhancement is the average of $I_0$ over the sphere. With $s=\cos(\theta/2)$, so that $\tfrac12\sin\theta\,d\theta\to2s\,ds$,

$$2\int_0^1s\,I_0(\gamma s)\,ds=\sum_m\frac{(\gamma/2)^{2m}}{m!\,(m+1)!}=\frac{2I_1(\gamma)}{\gamma}.$$

This is Onsager's factor. A separate numerical solution of the drift-diffusion problem, by angular modes and radial equations, agreed with it to better than 0.2% at $\gamma=2$, 5 and 10.74.

For the example the factor is about 1000, so $H$ is larger by a factor of 3.9. The limit needs a starting radius with $qFr\ll kT$, here $r\ll0.7$ nm; a start with equal probability in all directions at 0.3 nm gives about 760. At weak field the diffusive result begins as $1+\gamma^2/8$, which is linear in $F$, whereas Hartke's begins with $\sqrt F$. The weak-field law thus depends on how the electron moves, not just on the shape of the potential.

### Which permittivity

The optical permittivity assumes that the lattice has no time to respond while the electron leaves. At the thermal speed $\sqrt{3kT/m}$ the straight path to $r_0$ takes about 19 fs. Inside the Coulomb well the electron moves faster: on the axis, with a kinetic energy of 0.5 to 1.5 $kT$ left at the top, the path takes about 16 to 12 fs. A lattice vibration with a rough quantum of 0.15 eV has a period of about 28 fs. The times are comparable, so the optical value is a limiting choice rather than a secure one.

With the static value 3.9, and everything else held fixed,

$$\gamma=10.74\sqrt{\frac{2.1}{3.9}}=7.88,\qquad H\simeq290.$$

The enhancement falls by a factor of 13, because $\gamma$ stands in an exponent. Among the effects sized here this is the largest. Slow, diffusive escape would give the lattice more time, so strong scattering and a larger effective permittivity would both reduce the enhancement.

### Beside a real oxide

The permittivities, the mass and the temperature are near rough typical values for thermal SiO$_2$ in a hot device. The field is low for a thin gate oxide, which may work at several MV/cm; it is about one twentieth of a rough breakdown field of 10 MV/cm. Real oxide traps cover a wide range of depths, and many are not positively charged when empty, in which case this Coulombic lowering does not apply to them. For a trap that does fit the description, the largest effect sized here at 0.5 MV/cm is the choice of permittivity: the static limit moves the enhancement from about 3900 to about 290. The assumption that the field leaves the prefactor unchanged has not been sized, and it may matter as much. Towards 2.5 MV/cm tunnelling undermines the over-the-barrier picture at 400 K. Near $0.5\,(1.2/0.370)^2\simeq5.3$ MV/cm the formal lowering equals the chosen trap depth, and the formula has no meaning beyond that field. Hartke's expression is thus best used for the trend of emission with field and temperature at moderate fields, with an absolute enhancement that, in this example, is uncertain by an order of magnitude or more. The values for this case are collected in the numerical output below.

## Computed results

```
INPUTS (rough, regime of thermal SiO2)
relative permittivity, optical     2.1
relative permittivity, static      3.9
effective mass / electron mass     0.5
trap depth                         1.2 eV
attempt rate                       1e+13 1/s
temperature                        400 K
field                              0.5 MV/cm
RESULTS
thermal energy kT                  0.03447 eV
Coulomb strength A                 0.6857 eV nm
largest barrier lowering           0.3703 eV
barrier-top distance, downfield    3.703 nm
gamma                              10.744
Hartke enhancement H               3912
one-dimensional factor exp(gamma)  4.633e+04
one-dimensional factor / H         11.84
large-gamma form of H              3911
d ln H / d gamma                   0.9164
upfield share of emission          1.28e-04
share within 30 deg of downfield   0.562
zero-field emission rate           7.597e-03 1/s
zero-field mean emission time      131.6 s
mean emission time in the field    0.03365 s
FIELD TABLE: MV/cm, gamma, H, exp(gamma)
 0.01    1.519       1.961       4.569
 0.10    4.805       20.66       122.1
 0.25    7.597       228.2        1992
 0.50   10.744        3912   4.633e+04
NEGLECTED EFFECTS
barrier-top quantum hbar*omega     0.0642 eV
x = hbar*omega/(2kT)               0.931
tunnelling factor, parabolic top   1.160
tunnelling factor, true barrier    1.153
field where parabolic form fails   2.53 MV/cm
diffusive (Onsager) enhancement    1012
H / diffusive enhancement          3.87
gamma with static permittivity     7.884
H with static permittivity         294.4
transit time to barrier top        19.4 fs
lattice period (rough 0.15 eV)     27.6 fs
trap spacing at rough 1e18 cm^-3   10.0 nm
field / rough breakdown 10 MV/cm   0.050
```
